# Roughness-Limited Mobility and Well Width in a Hard-Wall Quantum Well

**Q.** One wall of a quantum well is uneven by about an atomic layer. The electrons move along the well, not across it. Why should they notice?

**A.** Their energy of confinement depends on the width. Take electrons of mass $m$ between infinitely high walls at $z=0$ and $z=L$. The lowest transverse state vanishes at both walls:

$$\zeta(z)=\sqrt{\frac2L}\sin\frac{\pi z}{L},\qquad E_1=\frac{\hbar^2}{2m}\left(\frac{\pi}{L}\right)^2 .$$

Differentiating $L^{-2}$ gives

$$E_1'\equiv\frac{dE_1}{dL}=-\frac{\hbar^2\pi^2}{mL^3}=-\frac{2E_1}{L}.$$

Let the wall at $z=L$ be displaced to $L+\eta(\mathbf r)$, where $\mathbf r$ is the in-plane position and $\eta$ has zero mean. To first order an electron in this subband sees the in-plane potential $V(\mathbf r)=E_1'\,\eta(\mathbf r)$. A wide place is a potential dip, a narrow place a bump.

**Q.** That assigns a local energy to each place, which needs a width that changes slowly over a distance $L$. Real steps are not slow.

**A.** For hard walls the same coefficient follows without that assumption, to first order in $\eta$. The true state $\psi$ vanishes on the displaced wall. Expanding about $z=L$,

$$0=\psi(\mathbf r,L+\eta)\simeq\psi(\mathbf r,L)+\eta\,\partial_z\psi(\mathbf r,L),$$

so $\psi(\mathbf r,L)\simeq-\eta\,\partial_z\psi$. Let $\phi_{\mathbf k}=e^{i\mathbf k\cdot\mathbf r}\zeta(z)/\sqrt A$ be a flat-well state of energy $E_{\mathbf k}$ in a periodic area $A$. Green's identity over the flat well, with $H=-\hbar^2\nabla^2/2m$, gives

$$(E-E_{\mathbf k})\langle\phi_{\mathbf k}|\psi\rangle=-\frac{\hbar^2}{2m}\int d^2r\,\big[\phi_{\mathbf k}^*\partial_z\psi-\psi\,\partial_z\phi_{\mathbf k}^*\big]_{z=L}.$$

The first term vanishes because $\phi_{\mathbf k}=0$ at the wall. Inserting the boundary value of $\psi$ in the second leaves

$$(E-E_{\mathbf k})\langle\phi_{\mathbf k}|\psi\rangle=-\frac{\hbar^2}{2m}\int d^2r\,\eta\,\partial_z\phi_{\mathbf k}^*\,\partial_z\psi .$$

On the right $\psi$ may be replaced by a sum $\sum_{\mathbf k'}c_{\mathbf k'}\phi_{\mathbf k'}$ over the lowest subband, since admixtures of higher subbands are themselves of order $\eta$. The result is a scattering equation, $(E-E_{\mathbf k})c_{\mathbf k}=\sum_{\mathbf k'}V_{\mathbf k\mathbf k'}c_{\mathbf k'}$, with

$$V_{\mathbf k\mathbf k'}=-\frac{\hbar^2}{2m}|\zeta'(L)|^2\,\eta_{\mathbf q},\quad \eta_{\mathbf q}=\frac1A\int d^2r\,\eta\,e^{-i\mathbf q\cdot\mathbf r},\quad \mathbf q=\mathbf k-\mathbf k'.$$

Since $\zeta'(L)=-\sqrt{2/L}\,\pi/L$, we have $|\zeta'(L)|^2=2\pi^2/L^3$. The coefficient is $-\hbar^2\pi^2/(mL^3)=E_1'$, as before.

**Q.** Is there a case in which this could be seen to fail?

**A.** A wall $L+a\cos Qx$ is one. Its Fourier components are $a/2$, so it couples the degenerate states $k_x=\pm Q/2$ with strength $E_1'a/2$. The two-state problem then has a gap $2|E_1'a/2|=a|E_1'|$. Diagonalizing the whole corrugated strip gave a gap, divided by $a|E_1'|$, of 0.99990, 0.99988, 1.00001 and 1.00000 at $QL=0.3$, 1, 3 and 6. The last two corrugations are not slow on the scale of $L$.

**Q.** A real wall is not a cosine. What do you know about $\eta$?

**A.** Its statistics, and these are a model. I take

$$\langle\eta(\mathbf r)\eta(0)\rangle=\Delta^2e^{-r^2/\Lambda^2},$$

with rms height $\Delta$ and correlation length $\Lambda$. Averaging the squared Fourier component leaves one free area integral, so $\langle|\eta_{\mathbf q}|^2\rangle=S(q)/A$, where

$$S(q)=\Delta^2\int d^2r\,e^{-r^2/\Lambda^2-i\mathbf q\cdot\mathbf r}=\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}.$$

Each Cartesian direction contributes a factor $\sqrt\pi\,\Lambda\,e^{-q_i^2\Lambda^2/4}$.

**Q.** A scattering rate is still not a mobility. Small deflections barely slow the current.

**A.** The Boltzmann equation supplies the weight. For weak scattering the golden rule gives

$$W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{E_1'^2S(q)}{A}\,\delta(E_{\mathbf k}-E_{\mathbf k'}).$$

It is symmetric in $\mathbf k$ and $\mathbf k'$, so the exclusion factors combine as $f'(1-f)-f(1-f')=f'-f$. Let a field $F_x$ along $x$ change the occupation by $g\cos\alpha$, where $\alpha$ is the direction of $\mathbf k$. With scattering angle $\theta$, the collision term is

$$g\sum_{\mathbf k'}W\,[\cos(\alpha+\theta)-\cos\alpha]=-g\cos\alpha\sum_{\mathbf k'}W(1-\cos\theta),$$

because the part containing $\sin\theta$ is odd and cancels. The last sum is therefore $1/\tau$. Replacing it by $A\int d^2k'/(2\pi)^2$, with $k'dk'=(m/\hbar^2)dE'$, gives

$$\frac1\tau=\frac{m}{2\pi\hbar^3}E_1'^2\int_0^{2\pi}d\theta\,S(q)(1-\cos\theta),\qquad q=2k_F\sin\frac\theta2 .$$

In steady state the force $-eF_x$ balances collisions:

$$-\frac{eF_x}{\hbar}\frac{\partial f_0}{\partial k_x}=-\frac{g\cos\alpha}{\tau}\;\Rightarrow\; g\cos\alpha=eF_x\tau v_x\frac{\partial f_0}{\partial E}.$$

At zero temperature $\partial f_0/\partial E=-\delta(E-E_F)$. The density of states with spin is $m/\pi\hbar^2$, and $v_x^2$ averages to $v_F^2/2$. For sheet density $n=k_F^2/2\pi$ the drift velocity is

$$-\frac{eF_x\tau}{n}\,\frac{m}{\pi\hbar^2}\,\frac{v_F^2}{2}=-\frac{eF_x\tau}{n}\,\frac{k_F^2}{2\pi m}=-\frac{e\tau}{m}F_x,$$

so the mobility is $\mu=e\tau/m$.

**Q.** Then finish the integral. What is the dependence on width?

**A.** Since $q^2=2k_F^2(1-\cos\theta)$, the exponent in $S$ is $-x(1-\cos\theta)$ with $x=k_F^2\Lambda^2/2=\pi n\Lambda^2$. The modified Bessel functions obey $2\pi I_\nu(x)=\int_0^{2\pi}\cos(\nu\theta)\,e^{x\cos\theta}d\theta$ for $\nu=0,1$, hence

$$\int_0^{2\pi}(1-\cos\theta)e^{-x(1-\cos\theta)}d\theta=2\pi G(x),\quad G=e^{-x}[I_0(x)-I_1(x)].$$

Putting the factors together,

$$\frac1\tau=\frac{m}{2\pi\hbar^3}\cdot\frac{\hbar^4\pi^4}{m^2L^6}\cdot\pi\Delta^2\Lambda^2\cdot2\pi G=\frac{\pi^5\hbar\Delta^2\Lambda^2G(x)}{mL^6},$$

$$\boxed{\mu=\frac{e\,L^6}{\pi^5\hbar\,\Delta^2\Lambda^2\,G(\pi n\Lambda^2)}}$$

The energy goes as $L^{-2}$, its derivative as $L^{-3}$, the squared matrix element as $L^{-6}$, and the mobility as $L^6$. This holds for fixed $n$, $\Delta$ and $\Lambda$.

**Q.** The mass has vanished. Is that a slip?

**A.** No. The squared coupling carries $1/m^2$ and the density of final states carries $m$, so $\tau\propto m$. The factor $1/m$ in $e\tau/m$ removes it. This cancellation belongs to the hard-wall, unscreened result with one isotropic mass.

**Q.** And if the density is not fixed?

**A.** Then $G$ matters. For $x\ll1$, $G\to1$ and the density drops out. For $x\gg1$ small angles dominate, and $1-\cos\theta\simeq\theta^2/2$ gives

$$G\simeq\frac1{2\pi}\int_{-\infty}^{\infty}\frac{\theta^2}{2}e^{-x\theta^2/2}d\theta=\frac{1}{2\sqrt{2\pi}\,x^{3/2}},\qquad \mu\simeq\frac{2\sqrt2\,e\,L^6n^{3/2}\Lambda}{\pi^3\hbar\Delta^2}.$$

If wells of different width are compared at fixed density per volume, $n\propto L$. The power is then 6 for small $x$ and tends to $7.5$ for large $x$, a limit it approaches from slightly above.

**Q.** What if both walls are rough?

**A.** For equal $|\zeta'|^2$ at the walls, the upward displacements $\eta_t$ and $\eta_b$ of top and bottom enter as $\eta_t-\eta_b$. Uncorrelated walls add their spectra, hence their rates, and the sixth power stays. If the bottom profile is copied perfectly by the top, the difference vanishes and so does this first-order scattering. If the degree of copying changes with $L$, the spectrum depends on width and the pure power is lost.

**Q.** Give me a size.

**A.** Consider a GaAs well between AlAs barriers at 4.2 K, with rough typical values $m=0.067\,m_0$, $n=5\times10^{11}$ cm$^{-2}=0.005$ nm$^{-2}$, $\Delta=0.3$ nm and $\Lambda=6$ nm. One wall is rough. At $L=8$ nm:

- $E_1=87.7$ meV, so $E_1'=-2(87.7)/8=-21.9$ meV/nm. The rms energy fluctuation is $21.9\times0.3=6.6$ meV, against a Fermi energy of 17.9 meV.
- $x=\pi(0.005)(36)=0.565$ and $G=0.447$.
- $\hbar^2/m=2E_F/k_F^2=2(0.01786)/0.03142=1.137$ eV nm$^2$.

The rate is $\pi\Delta^2\Lambda^2G\,E_1'^2$ divided by $\hbar(\hbar^2/m)$:

$$\frac1\tau=\frac{\pi(0.09)(36)(0.447)(0.0219)^2\ \text{eV}^2\,\text{nm}^2}{(6.58\times10^{-16}\ \text{eV s})(1.137\ \text{eV nm}^2)}\simeq2.9\times10^{12}\ \text{s}^{-1}.$$

Thus $\tau=0.34$ ps and $\mu=e\tau/m\simeq9000$ cm$^2$/Vs, or 0.90 m$^2$/Vs. A golden-rule sum with a numerically transformed correlation function and a narrow Gaussian in place of the energy delta function gave $2.9235\times10^{12}$ s$^{-1}$, against $2.9232\times10^{12}$ s$^{-1}$ from the formula.

Using gaps of corrugated strips instead of $E_1'$, the mobilities at 6, 8 and 10 nm are 1598, 8981 and 34258 cm$^2$/Vs. Their exponent from 6 to 10 nm is 5.9999. This tests the width dependence of the coupling; the rate integral is shared with the derivation.

**Q.** A fluctuation of 6.6 meV is over a third of the Fermi energy. Is that weak scattering?

**A.** One measure is $k_F$ times the mean free path, $k_F\ell=2E_F\tau/\hbar$, which should be much larger than one. It is 3.3, 19 and 71 at 6, 8 and 10 nm. The 6 nm result is therefore doubtful as a Boltzmann mobility, although it lies on the formula. Linearization in $\eta$ is a separate approximation: widening the 8 nm well by $\Delta$ lowers the energy by 0.946 of the linear estimate. The second subband lies 263 meV above the first, so it is empty here.

**Q.** The electrons will also screen the roughness. Does the power survive?

**A.** It does if the gas is treated as a sheet. In linear response a total potential $V_t$ changes the density by $-\Pi V_t$, where

$$\Pi=4\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\,\frac{m/\hbar^2}{q^2/2+kq\cos\theta}.$$

The principal-value angular integral is $2\pi/(q\sqrt{q^2/4-k^2})$ for $k<q/2$ and zero for $k>q/2$. For $q\le2k_F$ the range $k<q/2$ is fully occupied, and

$$\Pi=\frac{m}{\pi^2\hbar^2}\,\frac{2\pi}{q}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2/4-k^2}}=\frac{m}{\pi^2\hbar^2}\,\frac{2\pi}{q}\,\frac q2=\frac{m}{\pi\hbar^2}.$$

The induced charge acts back through $e^2F/(2\epsilon q)$, where $\epsilon$ is the permittivity and

$$F(qL)=\iint dz\,dz'\,\zeta^2(z)\zeta^2(z')e^{-q|z-z'|}.$$

Solving $V_t=V-(e^2F/2\epsilon q)\Pi V_t$ gives

$$V_t=\frac{V}{1+q_{TF}F/q},\qquad q_{TF}=\frac{me^2}{2\pi\epsilon\hbar^2}.$$

For a sheet $F=1$: the divisor does not contain $L$, and the sixth power stands. In a layer of finite thickness $F$ falls as $L$ grows, so wider wells screen less well and the exponent drops. With a relative permittivity of about 13, the 8 nm mobility rises to about 20,000 cm$^2$/Vs and the local exponent $d\ln\mu/d\ln L$ is 5.78. Exchange and correlation in the response are omitted. Hubbard's estimate of exchange weakens the screening and would lower the screened mobilities, here and in the table below, by about a quarter, to about 15,000 cm$^2$/Vs for this 8 nm well. The extra Coulomb field of charge displaced by the roughness is also left out; if the charge follows the local width, it lowers the 8 nm mobility by an estimated 2%.

**Q.** No semiconductor has infinite walls. Is this the larger fault?

**A.** Yes, for this example. Let the barrier have height $U_b$ and mass $m_b$. The ground state is $\cos kz$ about the well centre and decays outside as $e^{-\kappa|z|}$, with $\kappa=\sqrt{2m_b(U_b-E)}/\hbar$. Continuity of $\zeta$ and of $\zeta'$ divided by the mass requires

$$\frac{k}{m}\tan\frac{kL}{2}=\frac{\kappa}{m_b}\;\Rightarrow\; L=\frac\pi k-\frac2k\arctan\frac{m_bk}{m\kappa}.$$

When the arctangent's argument is small, $\pi/k\simeq L+2\lambda$ with $\lambda=m_b/(m\kappa)$: the well acts like a wider hard-wall well. If $\lambda$ is nearly constant, then $E_1'\propto(L+2\lambda)^{-3}$ and

$$\mu\propto(L+2\lambda)^6,\qquad \frac{d\ln\mu}{d\ln L}\simeq\frac{6L}{L+2\lambda}.$$

For a rough barrier of 1.0 eV and $m_b=0.15\,m_0$, the equivalent width of the 8 nm well is $\pi/k=10.2$ nm. The estimate is $6(8)/10.2\simeq4.7$, and the matching condition itself gives 4.74. The derivative shrinks in magnitude, to $-10.5$ meV/nm, so the mobility rises by $(21.9/10.5)^2\simeq4.3$. Here I use the slow-roughness coupling; the mass step adds effects that I have left out. It gives the coupling a term in $\mathbf k\cdot\mathbf k'$, lowers the effective barrier at $k_F$ and slightly raises the in-plane mass. The coupling then exceeds $|E_1'|$ by up to 4% for backscattering, and together these effects would lower the 8 nm mobility by about 6%.

Mobilities in cm$^2$/Vs, at fixed density and roughness:

| $L$ (nm) | hard wall | screened | finite barrier | both |
|---|---|---|---|---|
| 6 | 1600 | 3700 | 10,000 | 24,000 |
| 8 | 9000 | 20,000 | 39,000 | 85,000 |
| 10 | 34,000 | 71,000 | 114,000 | 237,000 |

With both corrections the local exponent at 8 nm is 4.5. The "both" column uses the hard-wall form factor; the more spread-out charge of the finite well screens less and would lower these entries by about 5%, with the exponent still near 4.5.

**Q.** So what would you tell someone with a real GaAs/AlAs well?

**A.** That infinite confinement is the assumption such a device breaks most clearly among those sized here. Together with screening, a finite barrier raises the 8 nm mobility by a factor 9.5 in the table. With the finite-well form factor and the mass-step terms included, the factor lies between about 5 and 8.5, depending on how exchange and nonparabolicity are treated. A measured exponent below six would not by itself exclude roughness, and the hard-wall number should not serve as a device prediction. Phonons, impurities and the AlAs X valleys are absent. The ratio of the hard-wall $E_1$ to a rough band gap of 1.5 eV is 0.06, which signals some nonparabolicity. For hard walls, a dispersion $E(1+\alpha E)=\hbar^2k^2/2m$ raises the in-plane mass by the same factor by which it reduces $E_1'$, so the unscreened mobility is unchanged. With the finite barrier, where both masses vary with energy, a two-band estimate lowers the 8 nm mobility by roughly 20% beyond the mass-step correction, or about a quarter relative to the table.

Doping fields matter less than the finite barrier height. In one iteration, with the field of the unperturbed hard-wall charge, symmetric doping multiplies the unscreened mobility by 0.97. Donors on one side draw electrons towards their wall and raise $|\zeta'|^2$ there. The factor is 0.83 if that wall is the rough one and 1.14 if the opposite wall is. These three factors are for hard walls. With the finite barrier above, the charge shifts more easily, and a self-consistent field gives about 0.93, 0.68 and 1.30 instead.

**Q.** And temperature?

**A.** Repeating the drift calculation with a thermal occupation averages $\tau(E)$ with weight $E(-\partial f_0/\partial E)$. For unscreened hard-wall roughness every $\tau(E)$ contains the same $L^6$, so the power is unchanged. The mobility changes by 0.1% at 4.2 K and rises by a factor 1.43 at 77 K, because faster electrons scatter less from this smooth spectrum. That factor concerns roughness alone, at fixed density. The numerical output lists the remaining intermediate values.

## Values computed for the example and the checks

```
well mass 0.067 m0, barrier mass 0.15 m0
barrier 1.0 eV, band gap 1.52 eV, permittivity 12.9
sheet density 5.0e+11 cm^-2
rms roughness 0.3 nm, correlation length 6.0 nm
Values at L = 8.0 nm, hard walls:
E1 = 87.69 meV
dE1/dL formula = -21.923 meV/nm
dE1/dL numerical = -21.924 meV/nm
rms subband-energy fluctuation = 6.58 meV
Fermi wavenumber = 0.1772 nm^-1
Fermi energy = 17.86 meV
x = 0.5655, G(x) = 0.4473 (dimensionless)
transport rate formula = 2.9232e+12 s^-1
transport rate, golden-rule sum = 2.9235e+12 s^-1
transport time = 0.3421 ps
mobility = 8980 cm2/Vs = 0.898 m2/Vs
Boltzmann circle / formula = 1.00000000
strip coupling / |dE1/dL| at QL=0.3: 0.999900
strip coupling / |dE1/dL| at QL=1.0: 0.999883
strip coupling / |dE1/dL| at QL=3.0: 1.000005
strip coupling / |dE1/dL| at QL=6.0: 0.999995
Mobilities in cm2/Vs (hard wall; strip; screened; finite barrier; both):
L= 6.0 nm: 1598; 1598; 3714; 10325; 23994
L= 8.0 nm: 8980; 8981; 19654; 38821; 84961
L=10.0 nm: 34257; 34258; 71120; 114282; 237254
kF times mean free path, hard wall, L=6.0 nm: 3.31
kF times mean free path, hard wall, L=8.0 nm: 18.57
kF times mean free path, hard wall, L=10.0 nm: 70.84
strip exponent, 6 to 10 nm = 5.9999
strip mobility shift, larger basis and angles = -4.4e-07
screening wavenumber = 0.1963 nm^-1
form factor at q=kF = 0.7621
mobility, sheet screening = 26452 cm2/Vs
local exponent, thick-layer screening = 5.775
finite-barrier E1 = 53.64 meV
finite-barrier dE1/dL = -10.544 meV/nm
hard-wall width of equal energy = 10.228 nm
local exponent, finite barrier = 4.740
local exponent, both effects = 4.515
full doping field = 7.01 meV/nm
mobility factor, one-sided doping, rough wall at donors = 0.825
mobility factor, one-sided doping, rough wall opposite = 1.139
mobility factor, symmetric doping = 0.9675
thermal mobility factor at 4.2 K = 1.0013
thermal mobility factor at 77.0 K = 1.4257
energy drop for L+rms over linear value = 0.9464
E2-E1 = 263.1 meV
E1 / band gap = 0.0577
```
